# Correlation factor fixed by cusp and normalisation: reading its range from large-Z two-electron ions

## Conventions

Hartree atomic units are used: lengths are in bohr, densities in inverse cubic bohr. The ions have nuclear charge $Z$, a fixed point nucleus, a nonrelativistic Hamiltonian and a singlet ground state. The electrons sit at $\mathbf R\pm\mathbf u/2$, so $\mathbf R$ is their midpoint and $u$ their separation. Their repulsion is $\lambda/u$; the physical ion has $\lambda=1$.

The model multiplies the Hartree–Fock wave function $\Psi_0$ by a correlation factor,

$$\Psi=\Psi_0\,F,\qquad F=1-\varphi,\qquad \varphi=e^{-\beta^2u^2}\left[1-\Phi\left(1+\tfrac{\lambda u}{2}\right)\right].$$

Here $\beta$ and $\Phi$ depend on $\mathbf R$ but not on $u$. The inverse range is tied to the density at the midpoint by $\beta=q\,n(\mathbf R)^{1/3}$, where $q$ is a pure number common to all the ions, and $\beta$ is taken not to depend on $\lambda$. The density is given its leading large-$Z$ form, $n(r)=(2Z^3/\pi)e^{-2Zr}$.

## Results

**Form of the factor.** For any $\Phi$ the factor obeys the cusp condition $F'(0)=\tfrac{\lambda}{2}F(0)$, and $F(0)=\Phi$. If $\varphi$ integrates to zero over $\mathbf u$ at constant density, then

$$\Phi=\frac{\sqrt\pi\,\beta}{\lambda+\sqrt\pi\,\beta},\qquad \varphi=(1-\Phi)\,e^{-\beta^2u^2}\left(1-\frac{u}{u_0}\right),\qquad u_0=\frac{2}{\sqrt\pi\,\beta}.$$

**Inversion.** Take $\lambda=1$ and $R=1/Z$, and define $\kappa=(2/\pi e^2)^{1/3}$. Then $\beta=q\kappa Z$, and the combination

$$y=Z\left(\frac1{F(0)}-1\right)=s,\qquad s=\frac{1}{\sqrt\pi\,\kappa\,q},$$

has the same value for every ion. Hence $\Phi=1/(1+s/Z)$, which tends to 1 as $Z$ grows.

**Error.** A small error $\delta$ in $F(0)$ gives

$$\frac{\delta q}{q}=\frac{\delta}{\Phi(1-\Phi)}=\delta\left(\frac Zs+2+\frac sZ\right).$$

**Hole.** For a factor $f$ that multiplies the unpolarised exchange hole, the on-top and cusp conditions read $f(0)=2(1-g_0)$ and $f'(0)=-2\lambda g_0$, where $g_0$ is the on-top value of the pair function.

## Problem

The following values were made for this exercise, in the form in which a calculation of correlated and Hartree–Fock wave functions would yield them. The ratio $A=\Psi/\Psi_0$ is taken at coalescence, $u=0$, at the distance $R=1/Z$ from the nucleus. The scale of $\Psi$ is fixed by $\langle\Psi_0|\Psi\rangle=\langle\Psi_0|\Psi_0\rangle$.

| $Z$ | $A$ at $u=0$ |
|---|---|
| 20 | 0.9713 |
| 30 | 0.9804 |
| 40 | 0.9855 |
| 50 | 0.9882 |

For the ion with $Z=$ 20 there is one more ratio, averaged over the directions of $\mathbf u$ at the same midpoint: $A_u=$ 0.9896 at $u=$ 0.03 bohr. Each ratio has an independent standard uncertainty $\sigma=$ 0.0002, rounding included; this value is assumed.

Find $q$ and its uncertainty, test the normalisation condition against the extra ratio, and find how a common error in the scale of $\Psi$ would enter.

## Solution

**The parameter.** Each ion gives one value of $y$, with standard uncertainty $\sigma_y=Z\sigma/A^2$. The last column is the relative uncertainty of $q$ from that ion alone.

| $Z$ | $y$ | $\sigma_y$ | $\sigma_q/q$ |
|---|---|---|---|
| 20 | 0.591 | 0.00424 | 0.00717 |
| 30 | 0.600 | 0.00624 | 0.0104 |
| 40 | 0.589 | 0.00824 | 0.0140 |
| 50 | 0.597 | 0.0102 | 0.0172 |

With weights $w_i=1/\sigma_{y,i}^2$ the mean is

$$\hat s=\frac{\sum_i w_iy_i}{\sum_i w_i},\qquad \sigma_s=\Big(\sum_i w_i\Big)^{-1/2}.$$

The data give $\hat s=$ 0.5933 with $\sigma_s=$ 0.0031. Therefore

$$q=\frac{1}{\sqrt\pi\,\kappa\,\hat s},\qquad \frac{\sigma_q}{q}=\frac{\sigma_s}{\hat s},$$

which gives $q=$ 2.15 with standard uncertainty 0.011. The weighted sum of squared residuals is 1.84, below its expectation of 3 for four values and one fitted parameter. The lightest ion carries the fraction 0.527 of the total weight, more than the other three together.

For $Z=$ 20 the fitted parameters are $\beta=$ 19.0 inverse bohr and $\Phi=$ 0.9712. The factor passes through one at $u_0=$ 0.0593 bohr.

**The normalisation condition.** The coalescence ratio and the normalisation condition give, for $Z=$ 20 alone,

$$\beta_1=\frac{A}{\sqrt\pi(1-A)}.$$

The two ratios $A$ and $A_u$ give $\beta$ without that condition:

$$\beta_2=\frac1u\sqrt L,\qquad L=\ln\frac{B}{1-A_u},\qquad B=1-A\left(1+\frac u2\right).$$

The values are $\beta_1=$ 19.1 and $\beta_2=$ 18.5 inverse bohr. Their logarithmic difference $D=\ln(\beta_2/\beta_1)$ is −0.0340, with standard uncertainty 0.0438. The difference is smaller than its uncertainty, so these data do not contradict the normalisation condition at this resolution.

**A common scale error.** If every coalescence ratio is too large by a factor $1+\varepsilon$, then $y$ is no longer constant but linear in $Z$:

$$y=\frac{s-\varepsilon Z}{1+\varepsilon}.$$

A weighted straight-line fit to the four values gives a slope of 1.26 × 10⁻⁴ with standard uncertainty 3.10 × 10⁻⁴. The slope is smaller than its uncertainty, so the data show no scale error at that level. If a scale error is present but left out of the fit, it shifts $q$ by

$$\frac{\delta q}{q}\approx\varepsilon\,\frac{\bar Z+s}{s},\qquad \bar Z=\frac{\sum_iw_iZ_i}{\sum_iw_i},$$

to first order in $\varepsilon$. For $\varepsilon=\sigma$ the relative shift is 0.00962, larger than the relative statistical uncertainty 0.00519.

## Proofs

### Cusp

Kato's cusp condition for a singlet pair that coalesces away from the nucleus states that the average of $\Psi$ over the directions of $\mathbf u$ has slope $\tfrac{\lambda}{2}\Psi$ at $u=0$. The Hartree–Fock function is smooth there, so its own directional average has zero slope. The whole slope must come from the factor, hence $F'(0)=\tfrac{\lambda}{2}F(0)$.

The Gaussian differs from 1 by a term of order $u^2$. To first order in $u$,

$$F=1-\left[1-\Phi\left(1+\tfrac{\lambda u}{2}\right)\right]=\Phi\left(1+\tfrac{\lambda u}{2}\right),$$

which obeys the condition whatever the values of $\Phi$ and $\beta$. The cusp therefore leaves both parameters free.

### Normalisation

The scale condition on $\Psi$ requires $\int|\Psi_0|^2\varphi\,d^3R\,d^3u=0$. It is sufficient that the integral over $\mathbf u$ vanishes at each $\mathbf R$. At constant density $|\Psi_0|^2$ is replaced by its value at $u=0$, and the requirement becomes $\int\varphi\,d^3u=0$. With

$$\int_0^\infty u^2e^{-\beta^2u^2}du=\frac{\sqrt\pi}{4\beta^3},\qquad \int_0^\infty u^3e^{-\beta^2u^2}du=\frac1{2\beta^4},$$

it reads

$$\int\varphi\,d^3u=\frac{\pi^{3/2}(1-\Phi)}{\beta^3}-\frac{\pi\lambda\Phi}{\beta^4}=0.$$

Multiplication by $\beta^4/\pi$ gives $\sqrt\pi\,\beta(1-\Phi)=\lambda\Phi$, which is the stated $\Phi$.

The bracket in $\varphi$ is $(1-\Phi)-\lambda\Phi u/2$. It vanishes at $u_0=2(1-\Phi)/(\lambda\Phi)=2/(\sqrt\pi\beta)$, which gives the second form of $\varphi$. Inside $u_0$ the factor is below one; outside it is above one. The zero of the volume integral comes from the balance of these two regions.

### What large Z does and does not supply

At $R=1/Z$ the density is $n=2Z^3/(\pi e^2)$, so $n^{1/3}=\kappa Z$ and $\beta=q\kappa Z$. Inserting this in $1/\Phi=1+1/(\sqrt\pi\beta)$ gives $1/\Phi=1+s/Z$, the relation used for the inversion.

The density falls by a factor $e$ over the length $1/(2Z)$, while the factor has the range $1/\beta$. Their ratio is

$$\frac{1/\beta}{1/(2Z)}=\frac{2}{q\kappa}=2\sqrt\pi\,s,$$

which does not depend on $Z$. With the fitted $s$ it is 2.10. Large $Z$ brings $\Phi$ close to 1, but it does not make the density more nearly constant over the range of the factor. Constant density remains a premise, and the inferred $q$ is a parameter of the model built on it.

### Errors of the coalescence ratios

At fixed density $q$ is proportional to $\beta=\Phi/[\sqrt\pi(1-\Phi)]$. Therefore

$$\frac{d\ln q}{d\Phi}=\frac1\Phi+\frac1{1-\Phi}=\frac1{\Phi(1-\Phi)}.$$

With $\Phi=Z/(Z+s)$ the right side is $(Z+s)^2/(Zs)=Z/s+2+s/Z$. This grows with $Z$ for $Z>s$: as $\Phi$ approaches 1, the information sits in the shrinking difference $1-\Phi$, while the error of the ratio stays the same.

A relative uncertainty $p$ of $q$ from one ion requires $Z/s+2+s/Z\le p/\sigma$. With $T=p/\sigma-2$, the largest permitted charge is

$$Z_{\max}=\frac s2\left(T+\sqrt{T^2-4}\right).$$

For $p=$ 0.01 this is 28.5. Of the four ions, the lightest alone lies below it.

For the combined value, $dy/dA=-Z/A^2$ gives $\sigma_y=Z\sigma/A^2$. The sum $\sum_iw_i(y_i-s)^2$ has its minimum at $\hat s$. With the weights held fixed and the errors independent, the variance of $\hat s$ is $\sum_iw_i^2\sigma_{y,i}^2/(\sum_iw_i)^2=1/\sum_iw_i$. Since $q$ is inversely proportional to $s$, the relative uncertainties of $q$ and $s$ are equal to first order.

An error in the density enters separately. From $q=\beta n^{-1/3}$ at fixed $\beta$ follows $\delta q/q=-\tfrac13\,\delta n/n$, with no amplification at large $Z$.

### The crossing as an alternative reading

The relation $\beta=2/(\sqrt\pi u_0)$ gives $|\delta q/q|=|\delta u_0/u_0|$, with no small difference in it. The difference returns when $u_0$ is located from ratios. At the crossing $\beta^2u_0^2=4/\pi$, so for $\lambda=1$

$$F'(u_0)=\frac{1-\Phi}{u_0}e^{-4/\pi}=\frac\Phi2e^{-4/\pi}.$$

An error $\sigma$ in a ratio near the crossing shifts $u_0$ by $\sigma/F'(u_0)$ in magnitude, and hence

$$\frac{\sigma_q}{q}=\frac{\sigma\,e^{4/\pi}}{1-\Phi}.$$

This is $\Phi e^{4/\pi}$ times the uncertainty from the coalescence ratio. For $Z=$ 20 the multiple is 3.47, so with equal errors the coalescence ratio determines $q$ better.

### Errors in the normalisation test

At the separation $u$ the model with free $\Phi=A$ requires $1-A_u=e^{-\beta^2u^2}B$, which gives $\beta_2$. Since $A$ enters both $\beta_1$ and $\beta_2$, their errors are correlated, and the difference $D$ must be differentiated as a whole:

$$\frac{\partial D}{\partial A}=-\frac{1+u/2}{2LB}-\frac1{A(1-A)},\qquad \frac{\partial D}{\partial A_u}=\frac1{2L(1-A_u)}.$$

The two terms in the first derivative have the same sign and add. The standard uncertainty of $D$ is

$$\sigma_D=\sigma\sqrt{\left(\frac{\partial D}{\partial A}\right)^2+\left(\frac{\partial D}{\partial A_u}\right)^2}.$$

### Scale error

Insert $A=(1+\varepsilon)\Phi$ and $1/\Phi=1+s/Z$ in the definition of $y$:

$$y=Z\left(\frac{1+s/Z}{1+\varepsilon}-1\right)=\frac{s-\varepsilon Z}{1+\varepsilon}.$$

To first order the shift of $y$ is $-\varepsilon(Z+s)$. Its weighted mean is $-\varepsilon(\bar Z+s)$, and $q\propto1/s$ turns this into the stated relative shift of $q$. For the straight-line fit,

$$m=\frac{\sum_iw_i(Z_i-\bar Z)y_i}{\sum_iw_i(Z_i-\bar Z)^2},\qquad \sigma_m=\Big[\sum_iw_i(Z_i-\bar Z)^2\Big]^{-1/2}.$$

### Conditions on the hole

Write the exchange-correlation hole at constant density as $h_{xc}=n(g-1)$. In an unpolarised system the exchange hole starts as $h_x=-n/2$ with zero slope. Electrons of parallel spin do not meet at $u=0$, and the cusp condition for antiparallel pairs, squared, gives $g=g_0(1+\lambda u)$ to first order. Setting $h_{xc}=f\,h_x$ and comparing powers of $u$ yields

$$-\frac n2f(0)=n(g_0-1),\qquad -\frac n2f'(0)=n\lambda g_0,$$

which are the stated conditions.

For the two-electron singlet, $h_x=-n/2$ at every $u$ within the constant-density model. If the density is kept at its Hartree–Fock value, $g=F^2/2$ and

$$f=2-F^2,\qquad f(0)=2-\Phi^2,\qquad f'(0)=-\lambda\Phi^2.$$

With $g_0=\Phi^2/2$ both conditions are met. As $\Phi\to1$, $f(0)\to1$ and the on-top hole becomes that of exchange.

For $Z=$ 20 the fit gives $f(0)=$ 1.0568. Its standard uncertainty is $2\Phi\sigma_\Phi$ with $\sigma_\Phi=\Phi^2\sigma_s/Z$, which is 2.8 × 10⁻⁴. The relative uncertainty of $f(0)$ is smaller than that of $q$: the on-top hole is insensitive to the parameter for the same reason that the parameter is hard to infer from it.

### Remaining error of the hole sum

The correlation hole $h_{xc}-h_x=\tfrac n2(F^2-1)$ should integrate to zero. Since $F^2-1=-2\varphi+\varphi^2$ and the linear term integrates to zero, the remainder is

$$\Delta=\frac n2\int\varphi^2d^3u=\frac{2\pi J}{q^3}(1-\Phi)^2,$$

where, with $x=\beta u$,

$$J=\int_0^\infty x^2e^{-2x^2}\left(1-\frac{\sqrt\pi x}{2}\right)^2dx=\frac{\sqrt\pi}{128}\left(8\sqrt2-16+\frac{3\pi}{\sqrt2}\right).$$

For $Z=$ 20 the remainder is 1.43 × 10⁻⁵ electrons. Since $1-\Phi=s/(Z+s)$, it falls as $Z^{-2}$ at large $Z$. Normalising $\varphi$ thus preserves the hole sum to first order in $1/Z$ within the constant-density model.